# Choosing the contact field step in finite-perturbation spin-spin couplings: a numerical check

```python
# Finite perturbation theory for the Fermi-contact spin-spin coupling.
# Claim: with +lam*delta_A added for alpha and -lam*delta_A for beta electrons
# in UHF, J = C * chi, where chi = d rho_B / d lam at lam = 0 and rho_B is the
# spin density at nucleus B. The quotient rho_B/lam has error a*lam^2 from
# truncation and at most kappa*tau/lam from an SCF stopped at residual tau.
# Independent reference: triplet linear response of the closed-shell state.
# Molecule: water, A and B are its two protons. Atomic units unless stated.
import numpy as np
from types import SimpleNamespace
from scipy import constants as sc
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

N_OCC = 5
TIGHT_TAU = 2e-10
LOOSE_TAU = 1e-4
BOND, ANGLE = 0.96, 104.5


def build_system(n_tight):
    """Integrals, nuclear-site orbital values and closed-shell solution."""
    exponents = set()
    for shell in gto.basis.load('cc-pvtz', 'H'):
        if shell[0] <= 1:
            for primitive in shell[1:]:
                if np.ndim(primitive) == 1:
                    exponents.add((shell[0], float(primitive[0])))
    top = max(e for l, e in exponents if l == 0)
    for k in range(1, n_tight + 1):
        exponents.add((0, top * 4.0**k))
    basis_h = [[l, [e, 1.0]] for l, e in sorted(exponents)]
    half = np.radians(ANGLE / 2)
    y, z = BOND * np.sin(half), BOND * np.cos(half)
    mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (0, y, z)], ['H', (0, -y, z)]],
                basis={'O': 'cc-pvdz', 'H': basis_h},
                unit='Angstrom', verbose=0)
    s = SimpleNamespace(n=mol.nao_nr())
    s.top = top * 4.0**n_tight
    s.S = mol.intor('int1e_ovlp')
    s.h = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
    s.eri = mol.intor('int2e', aosym='s1').reshape((s.n,) * 4)
    s.coul = s.eri.reshape(s.n**2, s.n**2)
    s.exch = np.ascontiguousarray(
        s.eri.transpose(0, 2, 1, 3)).reshape(s.n**2, s.n**2)
    s.phi = mol.eval_gto('GTOval_sph', mol.atom_coords()[1:])
    val, vec = np.linalg.eigh(s.S)
    s.X = (vec / np.sqrt(val)) @ vec.T
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    half_density = mf.make_rdm1() / 2
    s.start = np.array([half_density, half_density])
    ground = uhf(s, 0.0, 0.0, TIGHT_TAU)
    s.start = np.array([ground.P[0], ground.P[0]])
    s.fock = ground.F[0]
    s.energy = ground.E + mol.energy_nuc()
    assert abs(s.energy - mf.e_tot) < 1e-7
    return s


def uhf(s, lam_a, lam_b, tau):
    """UHF with contact fields at both protons, DIIS, started at s.start."""
    field = (lam_a * np.outer(s.phi[0], s.phi[0])
             + lam_b * np.outer(s.phi[1], s.phi[1]))
    core = np.array([s.h + field, s.h - field])
    P = s.start.copy()
    focks, errors = [], []
    for iteration in range(150):
        coulomb = (s.coul @ (P[0] + P[1]).ravel()).reshape(s.n, s.n)
        exchange = (s.exch @ P.reshape(2, -1).T).T.reshape(2, s.n, s.n)
        F = core + coulomb - exchange
        comm = F @ P @ s.S - s.S @ P @ F
        err = (s.X @ comm @ s.X).ravel()
        residual = np.linalg.norm(err) / 2
        if residual < tau:
            energy = 0.5 * np.sum(P * (core + F))
            rho_b = s.phi[1] @ (P[0] - P[1]) @ s.phi[1]
            return SimpleNamespace(E=energy, P=P, F=F, comm=comm,
                                   rho=rho_b, residual=residual)
        focks, errors = (focks + [F])[-8:], (errors + [err])[-8:]
        norms = np.array([np.linalg.norm(e) for e in errors])
        unit = np.array(errors) / norms[:, None]
        w = np.linalg.lstsq(unit @ unit.T, norms.min() / norms, rcond=None)[0]
        c = w / norms
        c /= c.sum()
        mixed = sum(ci * fi for ci, fi in zip(c, focks))
        orbitals = np.linalg.eigh(s.X @ mixed @ s.X)[1][:, :, :N_OCC]
        occ = s.X @ orbitals
        P = occ @ occ.transpose(0, 2, 1)
    raise RuntimeError('SCF not converged, residual %g' % residual)


def linear_response(s):
    """Triplet response matrix M and the analytic chi."""
    eps, C = np.linalg.eigh(s.X @ s.fock @ s.X)
    C = s.X @ C
    Co, Cv = C[:, :N_OCC], C[:, N_OCC:]
    part = np.tensordot(s.eri, Co, axes=(3, 0))
    ai_bj = np.einsum('pqrj,pa,qi,rb->aibj', part, Cv, Co, Cv, optimize=True)
    ab_ij = np.einsum('pqrj,pa,qb,ri->abij', part, Cv, Cv, Co, optimize=True)
    gap = eps[N_OCC:, None] - eps[None, :N_OCC]
    size = gap.size
    M = np.diag(gap.ravel())
    M -= ab_ij.transpose(0, 2, 1, 3).reshape(size, size)
    M -= ai_bj.transpose(0, 3, 2, 1).reshape(size, size)
    d = [np.outer(p @ Cv, p @ Co).ravel() for p in s.phi]
    w = np.linalg.solve(M, d[1])
    occ2, vir2 = (s.phi[0] @ Co)**2, (s.phi[0] @ Cv)**2
    g = np.sum(vir2[:, None] * occ2 / gap) / occ2.sum()
    return SimpleNamespace(chi=-4 * d[0] @ w, w=w, Co=Co, Cv=Cv, g=g,
                           kappa=4 * np.linalg.norm(w),
                           d_norm=np.linalg.norm(d[0]),
                           lowest=np.linalg.eigvalsh(M)[0])


# Conversion from chi to J in Hz, in atomic units and again in SI units
alpha = sc.fine_structure
g_e = abs(sc.value('electron g factor'))
mu_b = sc.value('Bohr magneton')
gamma_p = sc.value('proton gyromag. ratio')
hartree = sc.value('Hartree energy')
bohr = sc.value('Bohr radius')
contact = 2 * np.pi * alpha**2 * g_e / 3
moment = gamma_p * sc.hbar / (2 * mu_b)
to_hz = (contact * moment)**2 * hartree / sc.h
to_hz_si = ((sc.mu_0 * g_e * mu_b * gamma_p * sc.hbar / 3)**2
            / (bohr**6 * hartree * sc.h))
assert abs(to_hz / to_hz_si - 1) < 1e-7
lam_proton = contact * moment / 2

# Basis series: coupling and relative curvature of the quotient
series = []
for n_tight in range(4):
    system = build_system(n_tight)
    resp = linear_response(system)
    assert resp.lowest > 0
    q = uhf(system, 0.004, 0.0, TIGHT_TAU).rho / 0.004
    curvature = (q / resp.chi - 1) / 0.004**2
    series.append((n_tight, system.top, resp.chi * to_hz, curvature,
                   resp.g**2))
    if n_tight == 2:
        main, ref = system, resp
j_basis = [row[2] for row in series]
curv = [row[3] for row in series]
assert all(curv[k + 1] > curv[k] for k in range(3))
assert curv[3] > 5 * abs(curv[0])
assert abs(j_basis[3] - j_basis[2]) < abs(j_basis[1] - j_basis[0])

# Step-size study with tightly converged SCF
chi = ref.chi
steps = [0.008, 0.004, 0.002]
rhos = [uhf(main, lam, 0.0, TIGHT_TAU).rho for lam in steps]
quotients = [r / lam for r, lam in zip(rhos, steps)]
errs = [q - chi for q in quotients]
ratios = [errs[0] / errs[1], errs[1] / errs[2]]
assert all(abs(r - 4) < 0.25 for r in ratios)
richardson = (4 * quotients[1] - quotients[0]) / 3
assert abs(richardson - chi) < 0.1 * abs(errs[1])
assert abs(richardson / chi - 1) < 1e-3
rho_minus = uhf(main, -0.004, 0.0, TIGHT_TAU).rho
assert abs(rho_minus + rhos[1]) < 1e-4 * abs(rhos[1])
a = errs[1] / steps[1]**2

# Mixed energy difference: same limit, twice the truncation error
e_same = uhf(main, 0.008, 0.008, TIGHT_TAU).E
e_opposite = uhf(main, 0.008, -0.008, TIGHT_TAU).E
q_energy = (e_same - e_opposite) / (2 * 0.008**2)
energy_ratio = (q_energy - chi) / errs[0]
assert abs(energy_ratio - 2) < 0.1

# Loosely converged SCF: residual formula and error bound
loose = []
for lam in [0.008, 0.004, 0.002, 0.001, 0.0005, 0.00025]:
    run = uhf(main, lam, 0.0, LOOSE_TAU)
    r = [(ref.Cv.T @ c @ ref.Co).ravel() for c in run.comm]
    predicted = 4 * ref.w @ (r[0] - r[1]) / 2 / lam
    error = run.rho / lam - chi
    bound = abs(a) * lam**2 + ref.kappa * LOOSE_TAU / lam
    assert abs(error) < 1.05 * bound
    loose.append((lam, error, bound, error - a * lam**2, predicted))
noise = np.array([row[3] for row in loose[-2:]])
forecast = np.array([row[4] for row in loose[-2:]])
assert np.max(np.abs(noise - forecast)) < 0.1 * np.max(np.abs(noise))

# Step that minimizes the bound, closed form against numerical search
def best_step(tau):
    return (ref.kappa * tau / (2 * abs(a)))**(1 / 3)

for tau in (LOOSE_TAU, TIGHT_TAU):
    found = minimize_scalar(
        lambda x: np.log(abs(a) * np.exp(2 * x)
                         + ref.kappa * tau * np.exp(-x)),
        bounds=(-15, 2), method='bounded', options={'xatol': 1e-8})
    assert abs(np.exp(found.x) / best_step(tau) - 1) < 1e-3

# uhf() tests the residual before its first diagonalization, so a field too
# weak to fail that test leaves the closed-shell starting density untouched
lam_dead = LOOSE_TAU / ref.d_norm
assert abs(uhf(main, 0.9 * lam_dead, 0.0, LOOSE_TAU).rho) < 1e-12
assert abs(uhf(main, 1.1 * lam_dead, 0.0, LOOSE_TAU).rho) > 1e-12

print('Water: O-H %.2f angstrom, angle %.1f degrees' % (BOND, ANGLE))
print('Main basis: %d functions, 2 tight s per H' % main.n)
print('RHF energy: %.6f hartree' % main.energy)
print('Lowest eigenvalue of M: %.4f hartree' % ref.lowest)
print('Electron g factor (absolute): %.6f' % g_e)
print('Contact factor 2 pi alpha^2 g/3: %.5e a.u.' % contact)
print('Proton gamma*hbar/(2 mu_B): %.5e a.u.' % moment)
print('Field lam of one proton: %.3e a.u.' % lam_proton)
print('Factor C from chi to J: %.3f Hz per a.u.' % to_hz)
print('Linear response chi: %.7f a.u.' % chi)
print('Linear response J: %.4f Hz' % (chi * to_hz))
print('Tight SCF, residual below %.0e hartree' % TIGHT_TAU)
for lam, rho, q, e in zip(steps, rhos, quotients, errs):
    print('lam %.3f a.u.: rho_B %.5e a.u., J %.4f Hz, error %.5f Hz'
          % (lam, rho, q * to_hz, e * to_hz))
print('Error ratios on halving lam: %.3f, %.3f' % tuple(ratios))
print('rho_B at lam -0.004: %.5e a.u.' % rho_minus)
print('Extrapolated J (0.008, 0.004): %.4f Hz' % (richardson * to_hz))
print('Extrapolated J minus reference: %.2e Hz'
      % ((richardson - chi) * to_hz))
print('Energy-route J at 0.008: %.4f Hz' % (q_energy * to_hz))
print('Energy/density truncation error ratio: %.3f' % energy_ratio)
print('Truncation coefficient a: %.4f a.u.' % a)
print('Residual factor kappa: %.4f a.u.' % ref.kappa)
print('Norm of d_A: %.3f a.u.' % ref.d_norm)
print('Loose SCF, residual below %.0e hartree' % LOOSE_TAU)
for lam, error, bound, extra, predicted in loose:
    print('lam %.5f a.u.: error %.4f Hz, bound %.4f Hz'
          % (lam, error * to_hz, bound * to_hz))
for lam, error, bound, extra, predicted in loose[-2:]:
    print('lam %.5f a.u.: SCF error %.5f Hz, from residual %.5f Hz'
          % (lam, extra * to_hz, predicted * to_hz))
for name, tau in (('loose', LOOSE_TAU), ('tight', TIGHT_TAU)):
    lam = best_step(tau)
    least = abs(a) * lam**2 + ref.kappa * tau / lam
    print('Best step, %s: %.5f a.u., bound there %.5f Hz'
          % (name, lam, least * to_hz))
print('Loose run returns zero below lam: %.3e a.u.' % lam_dead)
print('Basis series (tight s count, largest H exponent in bohr^-2)')
for count, top, j, curvature, g2 in series:
    print('%d, %.1f: J %.4f Hz, a/chi %.2f a.u., g^2 %.2f a.u.'
          % (count, top, j, curvature, g2))
print('all good')
```

Output:

```
Water: O-H 0.96 angstrom, angle 104.5 degrees
Main basis: 40 functions, 2 tight s per H
RHF energy: -76.034822 hartree
Lowest eigenvalue of M: 0.2705 hartree
Electron g factor (absolute): 2.002319
Contact factor 2 pi alpha^2 g/3: 2.23317e-04 a.u.
Proton gamma*hbar/(2 mu_B): 1.52103e-03 a.u.
Field lam of one proton: 1.698e-07 a.u.
Factor C from chi to J: 759.149 Hz per a.u.
Linear response chi: -0.0301489 a.u.
Linear response J: -22.8875 Hz
Tight SCF, residual below 2e-10 hartree
lam 0.008 a.u.: rho_B -2.42858e-04 a.u., J -23.0457 Hz, error -0.15820 Hz
lam 0.004 a.u.: rho_B -1.20803e-04 a.u., J -22.9269 Hz, error -0.03936 Hz
lam 0.002 a.u.: rho_B -6.03238e-05 a.u., J -22.8974 Hz, error -0.00985 Hz
Error ratios on halving lam: 4.019, 3.998
rho_B at lam -0.004: 1.20803e-04 a.u.
Extrapolated J (0.008, 0.004): -22.8873 Hz
Extrapolated J minus reference: 2.51e-04 Hz
Energy-route J at 0.008: -23.2050 Hz
Energy/density truncation error ratio: 2.007
Truncation coefficient a: -3.2407 a.u.
Residual factor kappa: 2.4117 a.u.
Norm of d_A: 43.935 a.u.
Loose SCF, residual below 1e-04 hartree
lam 0.00800 a.u.: error 4.2962 Hz, bound 23.0429 Hz
lam 0.00400 a.u.: error 7.9053 Hz, bound 45.8103 Hz
lam 0.00200 a.u.: error 7.8929 Hz, bound 91.5517 Hz
lam 0.00100 a.u.: error 15.4198 Hz, bound 183.0862 Hz
lam 0.00050 a.u.: error 21.1357 Hz, bound 366.1680 Hz
lam 0.00025 a.u.: error 23.9728 Hz, bound 732.3350 Hz
lam 0.00050 a.u.: SCF error 21.13636 Hz, from residual 21.13636 Hz
lam 0.00025 a.u.: SCF error 23.97296 Hz, from residual 23.97295 Hz
Best step, loose: 0.03339 a.u., bound there 8.22601 Hz
Best step, tight: 0.00042 a.u., bound there 0.00131 Hz
Loose run returns zero below lam: 2.276e-06 a.u.
Basis series (tight s count, largest H exponent in bohr^-2)
0, 33.9: J -19.6982 Hz, a/chi 7.67 a.u., g^2 7.55 a.u.
1, 135.5: J -21.2077 Hz, a/chi 28.62 a.u., g^2 27.56 a.u.
2, 541.9: J -22.8875 Hz, a/chi 107.49 a.u., g^2 104.16 a.u.
3, 2167.7: J -23.2193 Hz, a/chi 397.39 a.u., g^2 387.80 a.u.
all good
```
